Gettering by a doped glass layer under field

A glass layer of thickness t_g lies between a gate and an oxide of thickness t_o, and the oxide lies on a substrate. Positive ions of charge q, the elementary charge, move in both layers but cross neither the gate nor the substrate. The coordinate x runs from the glass/oxide boundary, x = 0, toward the substrate, so the glass fills −t_g < x < 0 and the oxide 0 < x < t_o. The fields F_g and F_o are uniform and count as positive when they point toward the substrate. N_g and N_ox are the numbers of ions per area in the two layers, N is their sum, and the gettering efficiency is η = N_g/N. T is the temperature and k the Boltzmann constant.

Problem 1. Partition at the boundary

The glass offers S_g sites per volume and the oxide S_ox. Each site holds at most one ion, and a glass site lies lower in energy by E_b. Find the equilibrium ratio K = c_g(0)/c_ox(0) of the ion concentrations at the boundary when few sites are filled.

Solution. For independent sites of energy ε, the chemical potential of the ions is

μ = ε + kT ln[c/(S − c)].

The electrostatic potential is continuous at x = 0, so equilibrium there requires equal μ on both sides:

c_g/(S_g − c_g) = exp(E_b/kT) c_ox/(S_ox − c_ox).

For c_g ≪ S_g and c_ox ≪ S_ox this becomes

K = (S_g/S_ox) exp(E_b/kT).

Problem 2. Ion numbers under field

Find N_ox/N_g in equilibrium, with the field of the ions themselves left out.

Solution. The potential energy of an ion is −qF_o x in the oxide and −qF_g x in the glass, apart from the site energies. The Boltzmann distribution in each layer is therefore

c_ox(x) = c_ox(0) exp(qF_o x/kT), c_g(x) = c_g(0) exp(qF_g x/kT).

Define u_o = qF_o t_o/kT and u_g = qF_g t_g/kT. Integration over each layer gives

N_ox = c_ox(0) t_o [exp(u_o) − 1]/u_o,
N_g = c_g(0) t_g [1 − exp(−u_g)]/u_g.

The two brackets differ because a positive field drives ions away from the boundary in the oxide and toward it in the glass. With c_g(0) = K c_ox(0), the ratio ρ = N_ox/N_g is

ρ = (1/K) {t_o [exp(u_o) − 1]/u_o} / {t_g [1 − exp(−u_g)]/u_g},

and the efficiency is η = 1/(1 + ρ).

Problem 3. One voltage for both layers

The layers have relative permittivities ε_g and ε_o, and there is no fixed charge at their boundary. Express ρ through u_o alone, and show that it grows with u_o for u_o > 0.

Solution. Continuity of the displacement gives F_g/F_o = ε_o/ε_g. Hence u_g = s u_o with s = ε_o t_g/(ε_g t_o). If V is the total voltage drop from gate to substrate, the oxide takes V_o = V/(1 + s), and u_o = qV_o/kT. Since (t_o/u_o)/(t_g/u_g) = F_g/F_o, the result of Problem 2 becomes

ρ = [ε_o/(ε_g K)] [exp(u_o) − 1]/[1 − exp(−s u_o)].

In the limit u_o → 0 this tends to t_o/(K t_g), the ratio without field. The logarithmic derivative is

d ln ρ/du_o = 1/[1 − exp(−u_o)] − s/[exp(s u_o) − 1].

For u_o > 0, 1 − exp(−u_o) < u_o, so the first term exceeds 1/u_o. Likewise exp(s u_o) − 1 > s u_o, so the second term is less than 1/u_o. The derivative is positive, and ρ rises steadily with the oxide voltage.

Problem 4. The voltage at which equilibrium gettering fails

Take ρ = 1, half of the ions in the oxide, as the mark of failure. Find the oxide voltage V* at which it is reached, for K t_g > t_o.

Solution. The condition K t_g > t_o puts ρ below 1 at zero field. Because ρ increases without bound, it passes 1 once, at u* = qV*/kT, where

exp(u*) − 1 = (K ε_g/ε_o) [1 − exp(−s u*)].

When exp(u*) ≫ 1 and exp(−s u*) ≪ 1, this reduces to

V* ≈ (kT/q) ln(K ε_g/ε_o).

For equal permittivities it is (kT/q) ln K. Inserting K from Problem 1 gives

V* ≈ E_b/q + (kT/q) ln[S_g ε_g/(S_ox ε_o)].

The binding energy thus enters as a voltage E_b/q that does not depend on temperature if E_b does not.

A stricter limit ρ = ρ_m < 1 is treated in the same way. If exp(u_o) ≫ 1 and exp(−s u_o) ≪ 1 still hold at the new voltage, the permitted oxide voltage is lower than V* by (kT/q) ln(1/ρ_m).

Problem 5. Retention beyond the equilibrium limit

All ions start in the glass. Transfer across the boundary is slow compared with the motion inside each layer, so each layer keeps its Boltzmann profile. The flux into the oxide is k_f c_g(0) − k_b c_ox(0), with k_f and k_b independent of field. Find N_g(t).

Solution. The flux vanishes in equilibrium, where c_g(0) = K c_ox(0), so k_b = K k_f. The profiles of Problem 2 express the boundary concentrations through N_g and N_ox:

dN_g/dt = −a N_g + b N_ox,
a = k_f u_g/{t_g [1 − exp(−u_g)]},
b = K k_f u_o/{t_o [exp(u_o) − 1]}.

Their quotient is a/b = ρ, as equilibrium demands. With N_ox = N − N_g and N_g(0) = N, the solution is

N_g(t)/N = η + (1 − η) exp[−(a + b)t], η = b/(a + b).

Since exp(−y) ≥ 1 − y and (1 − η)(a + b) = a, the retained fraction is at least 1 − at, whatever the value of η. Beyond V*, ions can thus stay in the glass for times t ≪ 1/a although equilibrium would place most of them in the oxide. Retention is then kinetic.

For release from the last plane of glass sites, of thickness λ, with attempt frequency ν and barrier E_r, the flux is λ c_g(0) ν exp(−E_r/kT). Hence

k_f = νλ exp(−E_r/kT).

Problem 6. Sodium in an aluminosilicate layer on SiO2

A model aluminosilicate layer of 50 nm lies on 100 nm of SiO2 and holds 10⁹ Na⁺ ions per cm². The assumed parameters are ε_g = 6, ε_o = 3.9, S_g = 10²¹ cm⁻³, S_ox = 10²⁰ cm⁻³, E_b = 0.5 eV, ν = 10¹³ s⁻¹, λ = 0.3 nm and E_r = 1.3 eV. Find the equilibrium efficiency at 450 K for total voltages of 0.5 V and 2 V. Then find the fraction retained at 2 V after 3600 s at 450 K and after 10⁸ s at 300 K.

Solution. At 450 K the partition ratio is K = 3.98 × 10⁶, and s = 0.325. Without field, ρ = 5.03 × 10⁻⁷. The full condition of Problem 4 gives V* = 0.6058 V across the oxide, and the logarithmic formula gives 0.6060 V. The corresponding total voltage is (1 + s)V* = 0.803 V.

Equilibrium at 450 K:

Total voltage 0.5 V: V_o = 0.377 V, ρ = 0.00287, η = 0.9971.
Total voltage 2 V: V_o = 1.51 V, ρ = 1.31 × 10¹⁰, η = 7.62 × 10⁻¹¹.

The lower voltage lies below the limit and the glass keeps most of the sodium. The higher one lies above it, and equilibrium moves most of the sodium into the oxide.

Kinetics at 2 V:

At 450 K: 1/(a + b) = 478 s, and the fraction 5.33 × 10⁻⁴ remains in the glass after 3600 s.
At 300 K: 1/(a + b) = 6.06 × 10⁹ s, and the fraction 0.984 remains after 10⁸ s.

At 300 K the equilibrium ratio is ρ = 5.90 × 10¹⁵, so equilibrium gettering has failed there too. In this model the sodium stays because its release is slow.

Two premises can be checked. The peak concentrations are N u_o/{t_o [1 − exp(−u_o)]} at the substrate if all ions are in the oxide, and N u_g/{t_g [1 − exp(−u_g)]} at the boundary if all are in the glass. At 2 V and 300 K they fill fractions 5.84 × 10⁻⁵ and 3.80 × 10⁻⁶ of the sites, so the dilute form of K applies.

The ions' own charge changes the displacement by an amount that rises by qN in total from gate to substrate. At fixed V the voltage belonging to this change is zero, so the change takes both signs or vanishes, and its magnitude nowhere exceeds qN. Potential energies relative to the boundary therefore shift by at most q²N t_o/(ε_o ε_0) in the oxide and q²N t_g/(ε_g ε_0) in the glass, where ε_0 is the vacuum permittivity. Divided by kT and added, these bounds limit the change of ρ to a factor of 1.17 at 450 K and 1.27 at 300 K. Such factors leave each ρ found above on the same side of 1.